Aluminium under a mask edge: why one lateral straggle is not enough

An implant through a stripe window spreads sideways under the mask. For a p-body stripe this spread sets where the p-region ends and how wide an n-type opening is left between neighbouring stripes. This page derives the two-dimensional profile, starting from an attempt that gives the wrong opening.

1. Model and conventions

Depth x is measured from the surface into the crystal, y runs across the stripe, and the stripe is long in the third direction. The window is |y| < a. The beam is at normal incidence with dose φ. The mask is thin, has sharp edges and stops every ion that lands on it. Ions come to rest independently of each other, and the crystal responds in the same way at every entry point. The anneal is taken to move no atoms and to make each Al atom one acceptor.

The point response f(x,y) is the probability density for an ion entering at y = 0 to stop at depth x and lateral position y, with the third direction integrated out. Its depth distribution is taken as Gaussian:

p(x) = exp(−u²/2) / (√(2π) ΔRp), with u = (x − Rp)/ΔRp.

The open-field profile, far from any mask, is N1(x) = φ p(x). Among ions that stop at depth x, the lateral positions are taken as Gaussian with mean zero and standard deviation σ(x), where

σ²(x) = ΔRt² exp(−κu − κ²/2).

For κ > 0 the ions that stop deeper have spread less sideways. The factor exp(−κ²/2) makes ΔRt² the mean of y² over all ions, as section 3 shows.

The functions used are erf(s) = (2/√π) ∫ exp(−t²) dt, taken from 0 to s, and erfc(s) = 1 − erf(s).

The numbers describe a model Al implant into n-type 4H-SiC. Assumed parameters are Rp = 400 nm, ΔRp = 80 nm, ΔRt = 100 nm and κ = 0.3. The dose is 2 × 10¹³ cm⁻² and the donor concentration is N_D = 10¹⁶ cm⁻³. Two neighbouring stripes, each of half-width a = 1500 nm, are separated by a mask line of width w = 1000 nm. The Gaussian p(x) is kept for all x; it places a fraction 2.9 × 10⁻⁷ of the dose at x < 0.

The question: how wide is the n-type opening between the two p-bodies at the depths Rp − 2ΔRp = 240 nm and Rp + 2ΔRp = 560 nm?

2. WRONG ATTEMPT: do not use this result

W1. The depth distribution is p(x). Averaged over all depths, the lateral straggle is ΔRt.

W2. Therefore the point response is a product of a depth part and a lateral part:

f(x,y) = p(x) exp(−y²/(2ΔRt²)) / (√(2π) ΔRt).

W3. Adding up the entry points in the window gives

N(x,y) = N1(x) · ½ [erfc((y − a)/(√2 ΔRt)) − erfc((y + a)/(√2 ΔRt))].

W4. Let d be the distance from a window edge into the masked region. Keeping the near edge alone, the junction lies where

N1(x) · ½ erfc(d/(√2 ΔRt)) = N_D.

W5. At both depths N1 = 1.35 × 10¹⁷ cm⁻³, because both have u² = 4. The condition gives d = 1.45 ΔRt = 145 nm at both.

W6. Wrong answer: the opening is w − 2d = 711 nm at both depths.

3. The symptom

The wrong junction contour is a mirror image of itself about x = Rp. The lateral spread of the model has no such symmetry: σ is 132 nm at the shallower depth and 72.4 nm at the deeper one.

A moment of the point response turns this into a test. Average u y² over all stopped ions. In the product of W2, depth and lateral position are independent, so the average is

⟨u y²⟩ = ⟨u⟩ ΔRt² = 0.

For the actual point response, first average y² at fixed depth, which gives σ²(x), and then average over depth. The weight is

exp(−u²/2) · exp(−κu − κ²/2) = exp(−(u + κ)²/2),

a Gaussian in u centred at −κ. Its area, divided by √(2π), is 1, which confirms ⟨y²⟩ = ΔRt². Its first moment gives

⟨u y²⟩ = −κ ΔRt².

This differs from zero whenever κ does, so W2 cannot describe the same ions.

Two other checks miss the slip. Integrating W3 over y gives 2a N1(x), the correct number of atoms at each depth, whatever width the lateral Gaussian has. The value at an isolated edge is N1(x)/2, again for any width. Passing these two checks says nothing about separability.

4. The faulty line

The faulty line is W2. A joint density can be written as the depth density times the lateral density at that depth. W2 replaces the second factor by a Gaussian that carries the depth-averaged variance. That replacement requires the lateral density to be the same at every depth, which in this model means κ = 0. W1 is a true statement about an average, but an average does not fix the spread at a chosen depth.

5. The mended derivation

Step 1. Write the point response with the lateral density that belongs to the depth:

f(x,y) = p(x) exp(−y²/(2σ²(x))) / (√(2π) σ(x)).

Step 2. Add the contributions of all entry points y′ in the window:

N(x,y) = φ ∫ f(x, y − y′) dy′, with y′ from −a to a.

Step 3. The integral runs over y′ at fixed x. Both p(x) and σ(x) are therefore constants in it, and p(x) comes out in front. With t = (y − y′)/(√2 σ(x)), the remaining Gaussian integral runs between (y − a)/(√2 σ) and (y + a)/(√2 σ), so that

N(x,y) = N1(x) · ½ [erfc((y − a)/(√2 σ(x))) − erfc((y + a)/(√2 σ(x)))].

This is the result to use. It has the form of W3, but the width is the one at depth x. The factor beside N1(x) now depends on both coordinates, so the profile is no longer a product of a function of x and a function of y.

Step 4. Two special positions follow.

Edge: at y = a the bracket gives N = N1(x) · ½ erf(√2 a/σ(x)). For a window much wider than σ(x) this tends to N1(x)/2.

Centre: at y = 0 it gives N = N1(x) erf(a/(√2 σ(x))). The open-field value is multiplied by this erf, so a narrow window lowers the centre concentration by a different factor at each depth.

Step 5. For the junction, keep the near edge. Let z(x) be the solution of ½ erfc(z/√2) = N_D/N1(x). Then

d(x) = z(x) σ(x).

The neighbouring stripe was left out here. At the shallower junction it adds a fraction 5.9 × 10⁻⁹ of N_D, and at the deeper one less. The far edge of the same stripe is further away still.

6. Size of the error

At x = 240 nm:
  wrong: d = 145 nm, opening 711 nm
  right: d = 191 nm, opening 618 nm

At x = 560 nm:
  wrong: d = 145 nm, opening 711 nm
  right: d = 105 nm, opening 791 nm

The wrong attempt makes the lateral reach of the body 24 % too short at the shallower depth and 38 % too long at the deeper one. The opening comes out too wide above and too narrow below. Since z(x) is the same in both calculations, the ratio of the two distances is

d(wrong)/d(right) = ΔRt/σ(x) = exp(κu/2 + κ²/4).

It equals 1 at u = −κ/2, which is x = 388 nm. For κ > 0 the wrong reach is too short above this depth and too long below it.

The shape of the body changes too. Depths at equal distances above and below Rp share the same z, but the shallower one has the larger σ. At Rp itself z is stationary, so d still grows towards the surface, with d(ln d)/du = −κ/2. The widest part of the body therefore lies shallower than Rp, whereas the wrong contour puts it at Rp.

At a point under the mask 200 nm from the edge, at x = 560 nm, the concentration is wrong by a larger factor than the junction distance at that depth. The wrong attempt gives 3.07 × 10¹⁵ cm⁻³ of Al and the mended formula gives 3.89 × 10¹⁴ cm⁻³, a ratio of 7.9.

The centre of a narrow stripe shows the same slip. For an isolated test stripe of half-width 100 nm, the wrong attempt multiplies the open-field value by 0.683 at every depth. The correct factor is 0.551 at the shallower depth and 0.833 at the deeper one.

7. Exercise: how much Al lies under the mask?

Find the number M of Al atoms beyond one isolated edge, per unit length of edge, summed over all depths. How large is the error of the wrong attempt?

Answer. At fixed depth, integration by parts gives

∫ ½ erfc(d/(√2 σ)) dd = σ/√(2π), with d from 0 to ∞.

So M = φ⟨σ⟩/√(2π), where ⟨σ⟩ is the average over p(x). The exponent needed for this average is

−u²/2 − κu/2 − κ²/4 = −(u + κ/2)²/2 − κ²/8,

which gives ⟨σ⟩ = ΔRt exp(−κ²/8) and

M = φ ΔRt exp(−κ²/8)/√(2π) = 7.89 × 10⁷ cm⁻¹.

The wrong attempt has ΔRt in place of ⟨σ⟩ and is too high by 1.1 %. This is far less than the errors in the junction position, because the excess below and the deficit above nearly cancel. A correct-looking total under the mask therefore does not show that the contour is right. For a contour, use σ at the depth where the contour is drawn.